Loss of orthonormality in time-dependent self-interaction correction, and the symmetry condition

1. Premises and conventions

Time-dependent self-interaction correction (TDSIC) propagates each electron orbital with a Hamiltonian of its own. We derive the rate at which such orbitals lose their orthogonality, and then the condition they must meet if Lagrange multipliers are to keep them orthonormal.

We use Hartree atomic units, in which ħ, the electron mass, the elementary charge and 4πε₀ equal 1. The unit of length is the Bohr radius a₀ = 0.0529 nm, the unit of energy is the hartree, 27.2 eV, and the unit of time is 0.0242 fs. The bracket of two functions is ⟨f|g⟩ = ∫ f* g d³r, where the star means complex conjugation. The letter i is the imaginary unit, and j, k, l label orbitals. A dagger marks the conjugate transpose of a matrix, and tr is the sum of its diagonal elements. A matrix A is Hermitian if A† = A and anti-Hermitian if A† = −A.

The derivation rests on four premises.

P1. The electrons are nonrelativistic and move in a real, local external potential v_ext(r,t), with no magnetic field. Each orbital φ_j holds one electron of fixed spin, up or down.

P2. The energy is the Perdew–Zunger self-interaction-corrected form of the local spin-density approximation (LSDA), written out in Section 2. It is evaluated with the densities of the present instant, which is called the adiabatic approximation.

P3. The orbitals are smooth enough in time, and decay fast enough in space, that the integrals below exist and can be differentiated under the integral sign, and that integration by parts leaves no surface terms.

P4. The orbitals are orthonormal at t = 0.

Two orbitals of opposite spin are orthogonal through their spin functions, whatever their spatial parts do. The question of orthogonality therefore concerns orbitals of equal spin. Every matrix below refers to one spin channel with M orbitals, and the other channel is treated in the same way. The overlap matrix of a channel is

S_jk = ⟨φ_j|φ_k⟩.

It is Hermitian by construction, and orthonormality means S = 1, the unit matrix.

2. One Hamiltonian for each orbital

Orbital j has the density n_j = |φ_j|². Summing over the orbitals of each spin gives the spin densities n↑ and n↓, and the total density is n = n↑ + n↓. The electrostatic (Hartree) potential and energy of a density are

v_H[n](r) = ∫ n(r′)/|r − r′| d³r′,  E_H[n] = ½ ∫ n v_H[n] d³r.

The LSDA energy is

E_LSDA = Σ_j ⟨φ_j|−½∇²|φ_j⟩ + ∫ v_ext n d³r + E_H[n] + E_xc[n↑,n↓].

Here E_xc is the exchange-correlation energy, the integral of a local function of the two spin densities that is unchanged when they are interchanged. The self-interaction correction subtracts, orbital by orbital, the Hartree and exchange-correlation energy that the orbital would have on its own:

E = E_LSDA − Σ_j ( E_H[n_j] + E_xc[n_j,0] ).  (1)

The sums in both energies run over the orbitals of both spins. For a single electron the subtracted terms cancel the two interaction terms of E_LSDA, so that the electron does not interact with itself. We use Eq. (1) as the definition of E whether or not the orbitals are orthonormal.

Now change each orbital by a small amount δφ_j. Its density changes by δn_j = 2 Re(φ_j* δφ_j). Each density-dependent term of Eq. (1) changes by the integral of δn_j times the corresponding potential, which is its functional derivative. After integration by parts, the kinetic term changes by 2 Re⟨−½∇²φ_j|δφ_j⟩. Collecting the terms gives

δE = Σ_j 2 Re⟨h_j φ_j|δφ_j⟩,  (2)

with

h_j = h_LSDA − U_j,  U_j = v_H[n_j] + v_xc[n_j,0].  (3)

The operator h_LSDA = −½∇² + v_ext + v_H[n] + v_xc is common to all orbitals of a channel; its v_xc is the derivative of E_xc with respect to that channel's spin density. The potential v_xc[n_j,0] is the derivative of E_xc with respect to its first argument, evaluated at the densities n_j and 0.

The self-interaction potential U_j is a real function of position. With P1 and P3, each h_j is therefore a Hermitian operator: ⟨h_j f|g⟩ = ⟨f|h_j g⟩. Two orbitals with different U_j have different Hamiltonians.

3. How the overlap drifts

First let each orbital follow its own Schrödinger equation, with no constraint:

i ∂φ_j/∂t = h_j φ_j.  (4)

The product rule gives

dS_jk/dt = ⟨∂φ_j/∂t|φ_k⟩ + ⟨φ_j|∂φ_k/∂t⟩.

Insert ∂φ/∂t = −i hφ in both places. The factor −i becomes +i when it is taken out of the left side of a bracket, because that side is conjugated:

dS_jk/dt = i⟨h_j φ_j|φ_k⟩ − i⟨φ_j|h_k φ_k⟩.

Since h_j is Hermitian, it can be moved to the right side of the first bracket. The two terms then combine into i⟨φ_j|h_j − h_k|φ_k⟩. The common operator h_LSDA cancels in the difference, leaving h_j − h_k = U_k − U_j. Thus

dS_jk/dt = i K_jk,  K_jk = ⟨φ_j|U_k − U_j|φ_k⟩.  (5)

For later use, define the matrix G_jk = ⟨φ_j|h_k φ_k⟩. Its conjugate transpose has the elements (G†)_jk = ⟨h_j φ_j|φ_k⟩, so the same steps show that

K = G† − G.  (6)

The matrix K is therefore anti-Hermitian.

Three consequences follow from Eq. (5). First, K_jj = 0, so each orbital keeps its norm. Second, if the correction is switched off, all U_j are zero and every overlap stays constant. Third, with the correction on, orthogonality at one instant does not force K_jk to vanish. Orthogonality says that the product φ_j* φ_k integrates to zero, whereas K_jk is the integral of that product with the position-dependent weight U_k − U_j. Starting from P4, an off-diagonal overlap is, to first order in time,

S_jk(t) = i K_jk(0) t.  (7)

This drift belongs to the differential equation itself, so a shorter time step in a numerical solution does not remove it. The external potential does not appear in Eq. (5), so the drift needs no applied field.

To see what the drift does to the density, take two normalized orbitals of equal spin with overlap s = S₁₂ and |s| < 1. Their normalized antisymmetric wave function, the Slater determinant, is

Ψ(r,r′) = [φ₁(r) φ₂(r′) − φ₂(r) φ₁(r′)] / √(2(1 − |s|²)).

Its density is 2 ∫ |Ψ|² d³r′. Multiplying out the square and integrating over r′ gives

n_Ψ = [n₁ + n₂ − 2 Re(s φ₁ φ₂*)] / (1 − |s|²).

At s = 0 this is n₁ + n₂, the density used in Eq. (1). For other values of s the two differ by

n_Ψ − (n₁ + n₂) = [|s|² (n₁ + n₂) − 2 Re(s φ₁ φ₂*)] / (1 − |s|²).

Wherever this difference is nonzero, the potentials in Eq. (4) are built from a density other than that of the determinant formed from the orbitals.

4. Imposing orthonormality with multipliers

Equation (4) follows from making an action stationary, namely the time integral of Σ_j Re⟨φ_j|i ∂φ_j/∂t⟩ − E. The method of Lagrange multipliers imposes a constraint by adding it to the integrand, multiplied by an unknown real function of time.

Because S is Hermitian, S = 1 contains M² independent real conditions. There are M on the diagonal, and a real and an imaginary part for each of the M(M − 1)/2 pairs above it. We need one real multiplier for each.

For a diagonal condition, the added term is λ_jj (S_jj − 1) with real λ_jj. For a pair j < k, two real multipliers can be combined into one complex number λ_kj, and the added term is 2 Re(λ_kj S_jk). If we define λ_jk = λ_kj*, that term equals λ_kj S_jk + λ_jk S_kj. The sum of all added terms is then tr[λ(S − 1)], where

λ† = λ.  (8)

The multiplier matrix is Hermitian because it packages M² real multipliers. The constrained action is

W = ∫ dt { Σ_j Re⟨φ_j|i ∂φ_j/∂t⟩ − E + tr[λ(S − 1)] },

with one trace term for each spin channel.

Vary the orbital φ_k, keeping it fixed at the first and last times. After an integration by parts in time, the first term contributes 2 Re⟨δφ_k|i ∂φ_k/∂t⟩ to the integrand. By Eq. (2), the energy term contributes −2 Re⟨δφ_k|h_k φ_k⟩. By Eq. (8), the trace contributes 2 Re Σ_l ⟨δφ_k|φ_l⟩ λ_lk. The sum must integrate to zero for every complex δφ_k, which requires

i ∂φ_k/∂t = h_k φ_k − Σ_l φ_l λ_lk.  (9)

This is the constrained TDSIC equation. The new term mixes into each orbital the occupied orbitals of the same spin.

5. The symmetry condition

Repeat the calculation of Section 3 with Eq. (9), for the moment without using Eq. (8). Solving for the time derivative and taking the bracket with φ_j gives

⟨φ_j|∂φ_k/∂t⟩ = −i G_jk + i (Sλ)_jk.

The other half of the product rule is the conjugate transpose of this matrix:

⟨∂φ_j/∂t|φ_k⟩ = i (G†)_jk − i (λ†S)_jk.

Adding the two and using Eq. (6), we obtain

dS/dt = iK + i (Sλ − λ†S).  (10)

Suppose that the orbitals stay orthonormal over an interval of time. Then S = 1 and dS/dt = 0 throughout the interval, and Eq. (10) becomes

λ − λ† = −K.  (11)

For a Hermitian λ the left side is zero. Hence K must vanish:

⟨φ_j|U_k − U_j|φ_k⟩ = 0 for all j, k of equal spin and at all times.  (12)

This is the symmetry condition. It can also be written ⟨φ_j|U_j|φ_k⟩ = ⟨φ_j|U_k|φ_k⟩: the matrix element between two orbitals must be the same whichever of their two self-interaction potentials is used. By Eq. (6), it is equivalent to saying that G is Hermitian.

The condition is also sufficient. Suppose that K = 0 along a solution of Eq. (9), with λ Hermitian and continuous in time. Equation (10) can then be written

d(S − 1)/dt = i [(S − 1)λ − λ(S − 1)].

This is a linear, homogeneous differential equation for S − 1, and by P4 its initial value is zero. The uniqueness theorem for linear differential equations then gives S − 1 = 0 at all later times.

We have proved the following result under P1 to P4. A solution of Eq. (9) with a continuous Hermitian multiplier matrix stays orthonormal if and only if it satisfies Eq. (12) at every instant.

The instant t = 0 is included. If an orthonormal starting set has K ≠ 0, the multiplier terms cancel in Eq. (10) at that instant, and the overlap begins to grow as in Eq. (7) for every choice of Hermitian λ. Such a set is not an admissible initial state of the constrained problem. Equation (11) shows that a matrix with the anti-Hermitian part −K/2 would hold S at 1, but for K ≠ 0 that matrix violates Eq. (8) and does not come from the action W.

6. The condition as a stationary energy

To find orbitals that satisfy Eq. (12), mix the orbitals of one channel by a unitary matrix V, meaning one with V†V = 1:

φ_k → Σ_l φ_l V_lk.

Such a mixing preserves orthonormality. It also preserves the spin density and the kinetic energy, because each is a sum over k of products of φ_k* and φ_k, and Σ_k V_jk* V_lk = δ_jl, which is 1 for j = l and 0 otherwise. So E_LSDA is unchanged. The individual densities n_j do change, and with them the correction in Eq. (1).

A small mixing has the form V = 1 + εA, with ε small and real, and it is unitary to first order when A is anti-Hermitian. Insert δφ_k = ε Σ_l φ_l A_lk into Eq. (2):

dE/dε = 2 Re tr(G†A) = tr(G†A) + tr(A†G).

With A† = −A and Eq. (6), this becomes

dE/dε = tr(KA).  (13)

If K = 0, the energy is stationary under every mixing. Conversely, if it is stationary under every mixing, we may choose A = K†, which is anti-Hermitian. Then tr(KK†) = Σ_jk |K_jk|² = 0, so K = 0. The symmetry condition therefore says that E is stationary with respect to unitary mixing of the occupied orbitals.

It follows that the condition can be met at any given instant. The unitary M × M matrices form a closed and bounded set, and E is a continuous function on that set. By the extreme value theorem E has a minimum there, and at the minimum it is stationary. Any orthonormal set can thus be mixed into one that obeys Eq. (12) and has the same spin density.

Equation (13) also gives the energy balance. According to Eq. (9), the velocity ∂φ_k/∂t has two parts. The part −i h_k φ_k contributes nothing to Eq. (2), because −i⟨h_k φ_k|h_k φ_k⟩ is purely imaginary. The multiplier part is a mixing with A = iλ. Adding the explicit time dependence of the external potential gives

dE/dt = ∫ n (∂v_ext/∂t) d³r + i tr(Kλ),  (14)

where the trace term is summed over the two channels. Under the symmetry condition that term vanishes, and E is conserved in a static external potential. It also vanishes for λ = 0. The unconstrained Eq. (4) therefore conserves E in a static potential too, and a check of energy conservation does not detect the loss of orthogonality.

7. What fixes the multipliers

A Hermitian λ drops out of Eq. (10) at S = 1, so that equation does not determine it. Its role is to steer the orbitals so that K, once zero, stays zero. The equation for λ is therefore dK/dt = 0. We solve it for two orbitals, at an instant when both are real and satisfy Eq. (12).

For two orbitals, write ΔU = U₂ − U₁. The matrix K has one independent element,

K₁₂ = ∫ ΔU φ₁* φ₂ d³r.

Apart from changes of phase, there are two independent directions of mixing. One is a real rotation by an angle θ:

φ₁ → φ₁ cos θ + φ₂ sin θ,  φ₂ → −φ₁ sin θ + φ₂ cos θ.  (15)

The other is a complex rotation by an angle χ:

φ₁ → φ₁ cos χ + i φ₂ sin χ,  φ₂ → i φ₁ sin χ + φ₂ cos χ.

The first has A₂₁ = 1 and A₁₂ = −1, and the second has A₂₁ = A₁₂ = i. Since K₂₁ = −K₁₂*, Eq. (13) gives

dE/dθ = 2 Re K₁₂,  dE/dχ = −2 Im K₁₂.  (16)

Write λ₁₂ = x + iy with real x and y. The mixing A = iλ then has A₂₁ = y + ix and A₁₂ = −y + ix. So the multipliers turn θ at the rate y and χ at the rate x. The rate of change of K₁₂ is the sum of four contributions.

(a) The Hamiltonians. For real orbitals, −i h_j φ_j is purely imaginary. It leaves n₁, n₂ and hence ΔU unchanged to first order. It changes φ₁* φ₂ at the rate i(φ₂ h₁φ₁ − φ₁ h₂φ₂), and so it contributes −iB, where

B = ∫ ΔU (φ₁ h₂φ₂ − φ₂ h₁φ₁) d³r.

All potentials common to h₁ and h₂ cancel in the parentheses, which leaves

B = ∫ ΔU [ ½(φ₂∇²φ₁ − φ₁∇²φ₂) − ΔU φ₁φ₂ ] d³r.  (17)

(b) The diagonal multipliers. They change the phases of the orbitals and contribute i(λ₂₂ − λ₁₁)K₁₂, which is zero because K₁₂ = 0. They remain free.

(c) The complex rotation. To first order it leaves the densities of real orbitals unchanged and adds iχ(n₁ − n₂) to φ₁* φ₂. It contributes iDx, where

D = ∫ ΔU (n₁ − n₂) d³r.  (18)

(d) The real rotation. It keeps the orbitals real and contributes Cy, where C = dK₁₂/dθ is real.

The sum is

dK₁₂/dt = Cy + i(Dx − B).  (19)

Both the real and the imaginary part must vanish. Provided that C and D are nonzero, the solution is y = 0 and x = B/D, that is,

λ₁₂ = B/D.  (20)

By Eq. (16), the curvatures of the energy along the two rotations are d²E/dθ² = 2C and d²E/dχ² = −2D. The proviso thus means that neither curvature is zero.

Equation (19) also shows what happens if real orbitals satisfy the symmetry condition at t = 0 but are then propagated without multipliers. With x = y = 0 we have dK₁₂/dt = −iB. Differentiating Eq. (5) gives d²S₁₂/dt² = B, so to second order in time

S₁₂(t) = ½ B t².  (21)

When B is nonzero, preparing the initial orbitals moves the loss of orthogonality from first to second order in time but does not prevent it.

8. Numerical illustration: the 1s and 2s orbitals of lithium

Take a lithium atom in the configuration 1s↑ 2s↑ 1s↓. The spin-down channel holds one orbital and has no pair to consider. The spin-up channel is the two-orbital problem of Section 7. The nuclear potential and the spin-down orbital enter through the potentials in h_LSDA, which cancel from K₁₂, B, C and D.

We define a model by two assumptions, and all the results below belong to that model. The first is that correlation is left out, so that E_xc is the local exchange energy:

E_xc[n_j,0] = −¾ c_x ∫ n_j^(4/3) d³r,  v_xc[n_j,0] = −c_x n_j^(1/3),  c_x = (6/π)^(1/3).

The second is that the orbitals at t = 0 are combinations of the two normalized spherical functions

f = √(a³/π) e^(−ar),  g = √(b⁵/(3π)) r e^(−br),

where r is now the distance from the nucleus. The assumed exponents are a = 2.7 and b = 0.65, in units of 1/a₀.

For spherical functions d³r = 4πr² dr. The integral of r^m e^(−pr) from 0 to ∞ is m!/p^(m+1), so the overlap of f and g, which we write as the sine of an angle γ, is

sin γ = ⟨f|g⟩ = 8 √(3a³b⁵)/(a + b)⁴ = 0.166.

We take f as the 1s orbital. The 2s orbital is (g − f sin γ)/cos γ, which is normalized and orthogonal to f. It is negative near the nucleus and positive beyond a node at r = 0.771 a₀. Rotating this pair by Eq. (15) and using the addition formulas for sine and cosine gives φ_j = p_j f + q_j g, with

p₁ = cos(θ + γ)/cos γ,  q₁ = sin θ/cos γ,
p₂ = −sin(θ + γ)/cos γ,  q₂ = cos θ/cos γ.

The Hartree potential of a spherical density ρ is

v_H[ρ](r) = (4π/r) ∫₀^r ρ(r′) r′² dr′ + 4π ∫_r^∞ ρ(r′) r′ dr′.

With ξ = 2ar, η = (a + b)r and ζ = 2br, the three products of f and g give

v_H[f²] = [1 − e^(−ξ) (1 + ξ/2)]/r,
v_H[fg] = sin γ [1 − e^(−η) (1 + 2η/3 + η²/6)]/r,
v_H[g²] = [1 − e^(−ζ) (1 + 3ζ/4 + ζ²/4 + ζ³/24)]/r.

Since v_H is linear in the density,

U_j = p_j² v_H[f²] + 2 p_j q_j v_H[fg] + q_j² v_H[g²] − c_x |φ_j|^(2/3).

Every remaining quantity is a single radial integral, which we evaluate numerically.

Step 1: the unrotated pair. At θ = 0, the Hartree terms of ΔU contribute 0.114 hartree to K₁₂, and the exchange terms contribute −0.0794 hartree. They have opposite signs but do not cancel:

K₁₂ = 0.0347 hartree = 0.945 eV.

This orthonormal 1s, 2s pair violates the symmetry condition. By Eq. (7), its overlap starts along the positive imaginary axis, and |S₁₂| grows at the initial rate 1.44 per femtosecond. No Hermitian multiplier matrix changes that rate.

Step 2: the rotation that meets the condition. For real orbitals K₁₂ is real, so we need a zero of the single function K₁₂(θ). Its slope follows from dφ₁/dθ = φ₂ and dφ₂/dθ = −φ₁. These give d(φ₁φ₂)/dθ = n₂ − n₁ and dn₁/dθ = −dn₂/dθ = 2φ₁φ₂. Differentiating in turn the product φ₁φ₂, the Hartree terms of ΔU and its exchange terms, we find

C = −D − 4 ∫ φ₁φ₂ v_H[φ₁φ₂] d³r + (2/3) c_x ∫ (n₁ n₂^(1/3) + n₂ n₁^(1/3)) d³r.

At θ = 0 the slope is C = 0.578 hartree. Newton's iteration, θ → θ − K₁₂/C, started there converges to

θ₀ = −0.0624 rad = −3.58°.

At this angle the Hartree part of K₁₂ is 0.0353 hartree and the exchange part is −0.0353 hartree, so the two cancel. The rotation leaves the density and E_LSDA unchanged, and through the correction terms of Eq. (1) it lowers E by 58.1 meV.

At θ₀ we find C = 0.526 hartree and D = −0.404 hartree. Both curvatures, 2C and −2D, are positive. The energy has a local minimum along each of the two rotations, and the proviso of Eq. (20) is met.

Step 3: the multiplier that maintains the condition. The Laplacians of the two functions are

∇²f = (a² − 2a/r) f,  ∇²g = (b² − 4b/r + 2/r²) g.

Since p₁q₂ − q₁p₂ = 1/cos γ, the kinetic term of Eq. (17) is

½(φ₂∇²φ₁ − φ₁∇²φ₂) = f g [a² − b² − (2a − 4b)/r − 2/r²]/(2 cos γ).

At θ₀, Eq. (17) then gives B = 0.0700 hartree², which is not zero. If the rotated orbitals were propagated with Eq. (4), their overlap would grow according to Eq. (21), with the coefficient B/2 = 59.8 fs⁻². In the constrained Eq. (9), this growth is cancelled at t = 0 by the off-diagonal multiplier of Eq. (20):

λ₁₂ = λ₂₁ = B/D = −0.173 hartree = −4.71 eV.